\section*{Hydroxide consumed by dissolving a thin poly(hydroxystyrene) film under a developer puddle}

\section{Definitions and conventions}

A flat film of poly(hydroxystyrene) has thickness $h$ and mass density $\rho$. Its repeat unit, C$_8$H$_8$O, has molar mass $M$ and carries one phenol group, written ArOH. Above the film stands a puddle of aqueous tetramethylammonium hydroxide of depth $H$ and initial hydroxide concentration $c_0$. The film dissolves completely, and each phenol can give up one proton:
\begin{equation}
\mathrm{ArOH}+\mathrm{OH^-}\rightarrow \mathrm{ArO^-}+\mathrm{H_2O}.
\label{eq:reaction}
\end{equation}
The tetramethylammonium ion balances charge and is not consumed.

The quantity sought is the depletion $f$: the hydroxide consumed by the film, divided by the hydroxide initially in the puddle. It is an average over the whole depth and counts the resist alone. Two other quantities must be kept apart from it. One is the depletion at the dissolving surface, which depends on how fast hydroxide is transported. The other is the total loss from an open puddle, which also absorbs carbon dioxide from the air.

The example has $h=50$ nm, $H=1$ mm and $c_0=0.26$ mol/L, with the film density set to 1.16 g/cm$^3$ for the arithmetic. This is a chosen input; the real density is roughly 1.2 g/cm$^3$. The film covers the wafer uniformly, so amounts are counted per unit area and the wafer area cancels.

\section{The estimate on the back of an envelope}

A solid made of phenol units contains roughly 10 mol of phenol per litre, about 40 times the hydroxide concentration of the developer. The film, however, is 20\,000 times thinner than the puddle. The phenol therefore amounts to about $40/20\,000=0.2$ percent of the hydroxide. The solid is the more concentrated reactant, but the ratio of thicknesses outweighs this by far.

\section{The stoichiometric budget}

One cubic metre of film has mass $\rho$ and contains $\rho/M$ moles of repeat units. The phenol concentration in the solid and the phenol per unit area are
\begin{equation}
n=\frac{\rho}{M},\qquad N_{\rm ph}=nh=\frac{\rho h}{M}.
\end{equation}
The hydroxide per unit area is $N_{\rm OH}=c_0H$. If every phenol takes one hydroxide, then
\begin{equation}
f=\frac{N_{\rm ph}}{N_{\rm OH}}=\frac{\rho h}{Mc_0H}
=\frac{n}{c_0}\,\frac{h}{H}.
\label{eq:f}
\end{equation}

With $M=120.15$ g/mol, the solid contains $n=9.655$ mol/L. Since 1 mol/L is 1000 mol/m$^3$, the areal amounts are
\begin{align}
N_{\rm ph}&=(9655\ \mathrm{mol/m^3})(50\times10^{-9}\ \mathrm m)
=4.83\times10^{-4}\ \mathrm{mol/m^2},\\
N_{\rm OH}&=(260\ \mathrm{mol/m^3})(10^{-3}\ \mathrm m)
=0.26\ \mathrm{mol/m^2}.
\end{align}
Their ratio is
\begin{equation}
f=37.13\times(5\times10^{-5})=1.86\times10^{-3}=0.19\ \text{percent}.
\end{equation}
The average hydroxide concentration falls from 0.26 to 0.2595 mol/L. On a 300 mm wafer, 71 mL of developer holds 18.4 mmol of hydroxide, while the 4.1 mg film holds 0.034 mmol of phenol.

The same result can be read as a length. The developer layer that contains just enough hydroxide for the film has thickness
\begin{equation}
\ell=\frac{N_{\rm ph}}{c_0}=\frac{n}{c_0}h=37.13\times50\ \mathrm{nm}
\approx1.86\ \mu\mathrm m,
\label{eq:ell}
\end{equation}
and $f=\ell/H$. This length will also set the surface depletion.

\section{Does every phenol take a hydroxide?}

Phenol is a weak acid, so reaction (\ref{eq:reaction}) does not go fully to completion. Let $K_a$ be its acid constant and $K_w$ the ion product of water. In the mixed puddle, with final hydroxide concentration $c$ and proton concentration $K_w/c$, the ionized share of the phenols is
\begin{equation}
\alpha=\frac{K_a}{K_a+K_w/c}
=\frac{1}{1+K_b/c},\qquad K_b=\frac{K_w}{K_a}.
\label{eq:alpha}
\end{equation}
The second form follows on dividing numerator and denominator by $K_a$. Activities are replaced by concentrations.

If the dissolved phenol were spread through the puddle, its total concentration would be $C=N_{\rm ph}/H=fc_0$. The positive charge is carried by tetramethylammonium at concentration $c_0$, since protons are negligible in strong base. The negative charge is carried by hydroxide and phenolate. Neutrality requires
\begin{equation}
c_0=c+\alpha C.
\label{eq:charge}
\end{equation}
The actual depletion is therefore
\begin{equation}
\delta=\frac{c_0-c}{c_0}=\frac{\alpha C}{c_0}=\alpha f.
\end{equation}
Because $\alpha<1$, the stoichiometric value $f$ is an upper count of what the phenols consume.

For a simple phenol, with p$K_a$ about 10 and $K_w=10^{-14}$ in mol/L units, $K_b=10^{-4}$ mol/L. Then $K_b/c\approx4\times10^{-4}$, and practically all groups are ionized. On a chain that is already negatively charged, removing a further proton is harder. A rough effective p$K_a$ of 11.5 represents this; it gives $K_b=3.2\times10^{-3}$ mol/L and $\alpha=0.988$. Solving the complete charge balance numerically, protons included, gives depletions of 0.1856 and 0.1834 percent. Incomplete ionization thus lowers the estimate by about one percent of its value at most in these two cases, less than the uncertainty of the rough density.

\subsection{A film thick enough to use up the puddle}

The linear law (\ref{eq:f}) reaches $f=1$ at the thickness
\begin{equation}
h^*=\frac{c_0H}{n}=\frac{0.26\ \mathrm{mol/m^2}}{9655\ \mathrm{mol/m^3}}
=26.9\ \mu\mathrm m,
\end{equation}
more than 500 times the thickness in the example. Beyond it phenol is in excess and the weak-acid equilibrium decides what remains. Inserting $\alpha=c/(c+K_b)$ in (\ref{eq:charge}) and multiplying by $c+K_b$ gives
\begin{equation}
c_0c+c_0K_b=c^2+K_bc+Cc,
\end{equation}
or, with all terms on one side,
\begin{equation}
c^2+(C+K_b-c_0)c-c_0K_b=0.
\end{equation}
At $h=2h^*$ the phenol concentration is $C=2c_0$. Since $K_b\ll c_0$, the root is small, the term $c^2$ can be dropped, and
\begin{equation}
c\approx\frac{c_0K_b}{c_0+K_b}\approx K_b.
\end{equation}
Half of the phenols are then ionized. For p$K_a=10$ the remaining hydroxide is $K_b/c_0\approx0.04$ percent, in agreement with the numerical depletion of 99.96 percent. The linear law would give an impossible 200 percent. At $h^*/2$ it gives 50 percent, and the numerical result is 49.96 percent.

This is an equilibrium budget: it assumes that the polymer dissolves and does not show that such a thick film would do so in nearly spent developer. It also ignores the volume added by the polymer. That addition is $5\times10^{-5}$ of the puddle volume for the 50 nm film, but about 5 percent at $2h^*$.

\section{Depletion at the dissolving surface}

Hydroxide is taken up at the film, not throughout the liquid. Let the film dissolve at a constant rate $R$, so that it lasts $t_1=h/R$. The hydroxide flux into it is
\begin{equation}
J=nR,\qquad Jt_1=nh=N_{\rm ph}.
\end{equation}
Take the liquid as still and describe the exchange of hydroxide for phenolate by one effective diffusivity $D$. With $z$ measured upward from the film, the deficit $u(z,t)=c_0-c(z,t)$ obeys
\begin{equation}
\frac{\partial u}{\partial t}=D\frac{\partial^2u}{\partial z^2},\qquad
-D\left.\frac{\partial u}{\partial z}\right|_{z=0}=J,\qquad u(z,0)=0.
\label{eq:diff}
\end{equation}
The sign states that removing hydroxide at the wall is the same as injecting deficit into the liquid.

First consider a deficit $N$ per unit area created at the wall at time zero. The solution in a deep liquid is
\begin{equation}
u=\frac{N}{\sqrt{\pi Dt}}\,e^{-z^2/4Dt}.
\label{eq:pulse}
\end{equation}
Differentiation gives
\begin{align}
\frac1u\frac{\partial u}{\partial t}&=-\frac1{2t}+\frac{z^2}{4Dt^2},&
\frac1u\frac{\partial^2u}{\partial z^2}&=-\frac1{2Dt}+\frac{z^2}{4D^2t^2},
\end{align}
so the diffusion equation is satisfied. The slope vanishes at $z=0$, as it must after the injection, and $\int_0^\infty e^{-z^2/4Dt}\,dz=\sqrt{\pi Dt}$ makes the total equal to $N$.

Equation (\ref{eq:diff}) is linear, so steady dissolution is a sum of pulses $J\,dt'$. For $t\le t_1$, with $s=t-t'$,
\begin{equation}
u(0,t)=\int_0^t\frac{J\,dt'}{\sqrt{\pi D(t-t')}}
=\frac{J}{\sqrt{\pi D}}\int_0^t\frac{ds}{\sqrt s}
=2J\sqrt{\frac{t}{\pi D}}.
\end{equation}
For $t>t_1$ the pulses stop at $t'=t_1$, so $s$ runs from $t-t_1$ to $t$:
\begin{equation}
u(0,t)=\frac{2J}{\sqrt{\pi D}}\left(\sqrt t-\sqrt{t-t_1}\right).
\label{eq:after}
\end{equation}
The deficit peaks at $t_1$. Using $Jt_1=N_{\rm ph}=c_0\ell$,
\begin{equation}
\frac{u(0,t_1)}{c_0}=\frac{2N_{\rm ph}}{c_0\sqrt{\pi Dt_1}}
=\frac{2\ell}{\sqrt{\pi Dt_1}}.
\label{eq:peak}
\end{equation}
The depth $H$ in $f=\ell/H$ has been replaced by a diffusion length.

Take a rough rate $R=100$ nm/s, hence $t_1=0.5$ s. For $D=10^{-9}$ m$^2$/s, a round value typical of small ions, $\sqrt{\pi Dt_1}$ is about 40 $\mu$m and the peak depletion is $2\times1.86/40\approx9$ percent. For $D=10^{-10}$ m$^2$/s, a round value for slow chains, it is about 30 percent. The surface can therefore lack of order ten percent of its hydroxide while the puddle as a whole lacks 0.2 percent; the 30 percent figure overstates the hydroxide deficit, for a reason given below.

After dissolution the deficit spreads. Since
\begin{equation}
\sqrt t-\sqrt{t-t_1}=\frac{t_1}{\sqrt t+\sqrt{t-t_1}}
\approx\frac{t_1}{2\sqrt t}\qquad(t\gg t_1),
\end{equation}
equation (\ref{eq:after}) tends to $N_{\rm ph}/\sqrt{\pi Dt}$, the pulse result (\ref{eq:pulse}) at the wall. At 60 s the surface depletion is 0.43 percent for the larger diffusivity and 1.4 percent for the smaller. Both exceed the average, because diffusion evens out a still puddle slowly. The scale $H^2/D$ is 1000 s or 10\,000 s; the slowest mode decays in $H^2/\pi^2D$, about 100 s or 1000 s, and the wall deficit comes within 10 percent of the average only after about $0.3H^2/D$.

These formulas treat the liquid as infinitely deep. A numerical solution for the finite 1 mm puddle, with no flux through its top, was tested against them at 0.5 s and 60 s. It agreed within 1 percent of the deficit for both diffusivities.

The larger uncertainty is in the physics. Hydroxide, tetramethylammonium and charged chains diffuse at different speeds and are tied together by neutrality, which a single $D$ cannot describe. The two results are not bounds. With slow chains the single-$D$ result describes the pile-up of phenolate at the wall better than the loss of hydroxide: tetramethylammonium accumulates with the chains, and the mobile hydroxide falls by only about half the phenolate concentration. The electroneutral three-ion diffusion problem, with rough diffusivities $5.3\times10^{-9}$, $1.2\times10^{-9}$ and $10^{-10}$ m$^2$/s for hydroxide, tetramethylammonium and chains, gives a peak hydroxide deficit of 12 to 16 percent for chain charges from 30 down to 1, instead of 30 percent, and about 0.8 percent at 60 s instead of 1.4. The rate $R$ was also held fixed, whereas a real rate would respond to the local hydroxide. Substituting $t_1=h/R$ in (\ref{eq:peak}) gives
\begin{equation}
\frac{u(0,t_1)}{c_0}=\frac{2n}{c_0}\sqrt{\frac{hR}{\pi D}}.
\end{equation}
The peak grows as $\sqrt R$. For $D=10^{-10}$ m$^2$/s it would reach 100 percent near $R=1.1\ \mu$m/s at this thickness. This ceiling belongs to the single-$D$ equation and is not a limit on real dissolution rates: with the three separate diffusivities above, the hydroxide deficit at this rate is only about 35 to 45 percent.

\section{What the air does to the same puddle}

\subsection{Carbon dioxide}

An open puddle absorbs carbon dioxide, and each molecule finally consumes two hydroxides:
\begin{equation}
\mathrm{CO_2}+2\,\mathrm{OH^-}\rightarrow\mathrm{CO_3^{2-}}+\mathrm{H_2O}.
\end{equation}
The slow step is the attack of the first hydroxide, with rate $kc_0a$, where $a$ is the dissolved CO$_2$ concentration. At depth $y$ below the liquid surface the steady balance of diffusion and reaction is
\begin{equation}
D_l\frac{d^2a}{dy^2}=kc_0a,\qquad
a=a_i e^{-y/\lambda},\qquad \lambda=\sqrt{\frac{D_l}{kc_0}}.
\end{equation}
The growing exponential is excluded because $a$ must vanish deep in the liquid. The flux entering the surface is
\begin{equation}
J_{\rm C}=-D_l\left.\frac{da}{dy}\right|_0=\frac{D_l}{\lambda}a_i
=k_l a_i,\qquad k_l=\sqrt{D_lkc_0}.
\end{equation}
Above the liquid lies a still air layer of thickness $L$, with CO$_2$ concentration $c_g$ at its top and $c_s$ at the liquid. Diffusion through it gives $J_{\rm C}=D_g(c_g-c_s)/L$, and solubility gives $a_i=Sc_s$. Hence $c_g-c_s=J_{\rm C}L/D_g$ and $c_s=J_{\rm C}/(Sk_l)$. Adding them eliminates $c_s$:
\begin{equation}
J_{\rm C}=\frac{c_g}{L/D_g+1/(Sk_l)}.
\end{equation}

Take $L=10$ mm, a temperature of 296 K and roughly 420 ppm CO$_2$, so that $c_g=0.0173$ mol/m$^3$. The other rough inputs are $D_g=1.6\times10^{-5}$ m$^2$/s, $D_l=1.9\times10^{-9}$ m$^2$/s, $S=0.8$ and $k=8$ m$^3$/(mol s). They give $k_l=1.99\times10^{-3}$ m/s. The air and liquid resistances are 625 and 629 s/m, nearly equal, so
\begin{equation}
J_{\rm C}=\frac{0.01729}{625+629}\ \frac{\mathrm{mol}}{\mathrm{m^2\,s}}
=1.38\times10^{-5}\ \frac{\mathrm{mol}}{\mathrm{m^2\,s}}.
\end{equation}
Over $t=60$ s the fractional hydroxide loss is
\begin{equation}
\frac{2J_{\rm C}t}{c_0H}
=\frac{2(1.38\times10^{-5})(60)}{0.26}=0.0064=0.64\ \text{percent}.
\end{equation}
This is 3.4 times the loss to the film. If moving air removed the gas resistance entirely, the loss would be about 1.3 percent with the hydroxide concentration in $k_l$ held at $c_0$; its fall near the top surface would lower this slightly.

The reaction layer $\lambda$ is about 1 $\mu$m thick. Hydroxide near the top surface is depleted by about 3 percent after 60 s, estimated with $D=10^{-9}$ m$^2$/s, so using the constant $c_0$ in $k_l$ is reasonable. The steady flux is applied from the start, although the air layer needs a time of order $L^2/D_g\approx6$ s to settle.

\subsection{Evaporation}

Evaporation removes water and leaves the hydroxide behind. If $p_s$ is the saturation pressure, $r$ the relative humidity, $D_v$ the vapour diffusivity, $R_g$ the gas constant, $T$ the temperature and $V_w$ the molar volume of liquid water, the depth lost in time $t$ is
\begin{equation}
\Delta H=V_w\,\frac{D_v}{L}\,\frac{p_s(1-r)}{R_gT}\,t.
\end{equation}
With roughly $p_s=2800$ Pa and $D_v=2.5\times10^{-5}$ m$^2$/s, and with $r=0.45$, this is 1.7 $\mu$m in 60 s. The same hydroxide in depth $H-\Delta H$ has a concentration higher by $\Delta H/(H-\Delta H)\approx0.17$ percent. This nearly cancels the fall in average concentration caused by the film. The near equality is an accident of the chosen film thickness, waiting time, humidity and air layer; it does not restore any consumed hydroxide. The estimate is isothermal. The latent heat flux, about 70 W/m$^2$, cools the puddle by somewhat less than 1 K in 60 s and lowers the depth lost to about 1.6 $\mu$m. It also brings a clean surface near the onset of surface-tension-driven convection, so a still puddle is an assumption rather than a result.

\section{Comparison and use of the estimate}

To leading order the small changes add. After 60 s the film and the air have together consumed $0.19+0.64=0.82$ percent of the hydroxide (summed before rounding). Allowing for evaporation, the average concentration is lower by about 0.65 percent. The envelope estimate of 0.2 percent is sound for the question it answers, the share taken by the resist, but it is not the full change of an open puddle.

The concentration 0.26 mol/L is that of the common aqueous tetramethylammonium hydroxide developer, and a film of 50 nm is within the range used for fine patterning. The puddle depth, dissolution rate and still air layer are round assumptions. A practical resist is not pure poly(hydroxystyrene): some units may be protected or carry no acid, and part of the film is meant to remain. If half the acidic groups of the full film dissolve, $f$ falls to 0.09 percent. If the puddle is 0.5 mm deep, $f$ doubles to 0.37 percent. Neither change brings the developer near exhaustion. Stirring during dispense reduces the surface deficit, while moving air can increase the uptake of carbon dioxide.

For a film tens of nanometres thick under a puddle near 1 mm deep, the total supply of hydroxide is therefore not what limits dissolution. In the still-liquid model a shortage is local and temporary. Faster transport to the surface reduces it, whereas a deeper puddle of the same concentration leaves its peak practically unchanged. The numerical output lists the values behind these comparisons.

\section*{Calculated quantities}
\begin{verbatim}
film thickness: 50 nm
film density (rough): 1.16 g/cm3
repeat unit molar mass: 120.2 g/mol
puddle depth: 1 mm
developer concentration: 0.26 mol/L
phenol concentration in film: 9.655 mol/L
phenol per area: 0.0004827 mol/m2
hydroxide per area: 0.26 mol/m2
concentration ratio film/developer: 37.13
thickness ratio film/puddle: 5e-05
DEPLETION by film: 0.1857 percent
hydroxide left: 0.2595 mol/L
300 mm wafer: puddle volume: 70.69 mL
300 mm wafer: film mass: 4.1 mg
300 mm wafer: phenol: 0.03412 mmol
300 mm wafer: hydroxide: 18.38 mmol
charge balance depletion, pKa 10: 0.1856 percent
charge balance depletion, pKa 11.5: 0.1834 percent
film thickness that uses up puddle: 26.93 um
depletion at half that thickness: 49.96 percent
depletion at twice that thickness: 99.96 percent
dissolution rate (rough): 100 nm/s
dissolution time: 0.5 s
hydroxide flux into film: 0.0009655 mol/(m2 s)
effective diffusivity (rough): 1e-09 m2/s
  peak surface depletion: 9.369 percent
  surface depletion at 60 s: 0.4285 percent
  diffusion time over puddle: 1000 s
effective diffusivity (rough): 1e-10 m2/s
  peak surface depletion: 29.63 percent
  surface depletion at 60 s: 1.355 percent
  diffusion time over puddle: 1e+04 s
temperature: 296 K
puddle time: 60 s
still air layer: 10 mm
CO2 in air (rough): 420 ppm
CO2 concentration in air: 0.01729 mol/m3
CO2 diffusivity in air (rough): 1.6e-05 m2/s
CO2 diffusivity in liquid (rough): 1.9e-09 m2/s
CO2 solubility ratio (rough): 0.8
CO2 reaction constant (rough): 8 m3/(mol s)
CO2 liquid transfer coefficient: 0.001988 m/s
CO2 reaction layer: 0.9558 um
CO2 flux: 1.379e-05 mol/(m2 s)
hydroxide loss to CO2: 0.6365 percent
CO2 loss / film loss: 3.428
CO2 loss without gas resistance: 1.269 percent
top surface depletion by CO2: 2.932 percent
water vapour pressure (rough): 2800 Pa
relative humidity: 45 percent
vapour diffusivity (rough): 2.5e-05 m2/s
water depth evaporated: 1.694 um
concentration rise by evaporation: 0.1697 percent
\end{verbatim}
